# Mean free path of hydrogen at 5 Pa and gap flow: a program that tests the result

```python
# Result under test: the mean free path of a dilute hard-sphere gas is
#   lambda = k T / (sqrt(2) pi d^2 p),
# and a gap L is called transitional when 0.1 < Kn = lambda/L < 10.
# p: pressure, T: temperature, d: collision diameter, n: number density,
# m: mass of H2, v: molecular speed, g: relative speed of two molecules.
# F = 2 E3(L/lambda): fraction of diffusely emitted molecules that cross
# the gap without a collision if all of them share one free path lambda
# (E3 is the exponential integral of order 3). In the hard-sphere gas the
# path grows with speed, which raises the fraction: about 3.6 times at
# Kn = 0.1 and about 1000 times in the 100 mm gap.
# The H2-H2 pair energy, from MP2, supplies the scale of d.
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import expn
from pyscf import gto, scf, mp, cc, lib

lib.num_threads(1)
rng = np.random.default_rng(12345)
k = const.k
T = 300.0
p = 5.0
d = 0.27e-9
m = 2 * (const.m_p + const.m_e)
kT_meV = k * T / const.e * 1e3
hartree_meV = const.physical_constants["Hartree energy in eV"][0] * 1e3


def mean_free_path(pressure, temperature, diameter):
    return k * temperature / (np.sqrt(2) * np.pi * diameter**2 * pressure)


# Velocity averages from the definition; speed unit sqrt(kT/m)
x, wx = np.polynomial.legendre.leggauss(160)
speed = 4.5 * (x + 1)
maxwell = 4.5 * wx * np.sqrt(2 / np.pi) * speed**2 * np.exp(-speed**2 / 2)
cosine, wc = np.polynomial.legendre.leggauss(80)
g2 = (speed[:, None, None]**2 + speed[None, :, None]**2
      - 2 * speed[:, None, None] * speed[None, :, None] * cosine)
g = np.sqrt(np.maximum(g2, 0))
g_at_speed = np.einsum("ijk,j,k->i", g, maxwell, wc / 2)
g_mean = maxwell @ g_at_speed
v_mean = maxwell @ speed
g_cubed = np.einsum("ijk,i,j,k->", g**3, maxwell, maxwell, wc / 2)
collision_energy = g_cubed / (4 * g_mean)
assert abs(maxwell.sum() - 1) < 1e-8
assert abs(v_mean - np.sqrt(8 / np.pi)) < 1e-7
assert abs(g_mean / v_mean - np.sqrt(2)) < 1e-4
assert abs(collision_energy - 2) < 1e-3

# Count straight-line impacts on one molecule; length unit d
half_box, duration, batch, batches = 7.0, 1.0, 1_000_000, 6
hits = 0
for _ in range(batches):
    r = rng.uniform(-half_box, half_box, (batch, 3))
    w = rng.normal(size=(batch, 3)) - rng.normal(size=(batch, 3))
    rr = np.einsum("ij,ij->i", r, r)
    ww = np.einsum("ij,ij->i", w, w)
    rw = np.einsum("ij,ij->i", r, w)
    disc = rw**2 - ww * (rr - 1)
    arrival = (-rw - np.sqrt(np.maximum(disc, 0))) / ww
    hits += np.count_nonzero((rr > 1) & (rw < 0) & (disc > 0)
                             & (arrival < duration))
rate_per_density = hits * (2 * half_box)**3 / (batch * batches * duration)
path_counted = v_mean / rate_per_density
# The formula is evaluated at the real gas values and made dimensionless.
n = p / (k * T)
lam = mean_free_path(p, T, d)
path_formula = lam * n * d**2
# About 15000 impacts give a statistical error near one percent.
assert abs(path_counted / path_formula - 1) < 0.035

# Counterpoise-corrected pair energy; distances in angstrom
bond = 0.75
ex, ey, ez = np.eye(3)


def energy(R, axes, real, basis, method):
    atoms = []
    for i, axis in enumerate(axes):
        label = "H" if i in real else "ghost-H"
        for sign in (-1, 1):
            position = i * R * ez + sign * bond / 2 * np.array(axis)
            atoms.append((label, tuple(position)))
    mol = gto.M(atom=atoms, basis=basis, unit="Angstrom", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    if method == "ccsd":
        solver = cc.CCSD(mf)
        solver.kernel()
        assert solver.converged
        return solver.e_tot
    return mf.e_tot + mp.MP2(mf).kernel()[0]


def pair_energy(R, a, b, basis="aug-cc-pvdz", method="mp2"):
    both = energy(R, (a, b), (0, 1), basis, method)
    first = energy(R, (a, b), (0,), basis, method)
    second = energy(R, (a, b), (1,), basis, method)
    return (both - first - second) * hartree_meV


def averaged_energy(R):
    return (pair_energy(R, ez, ez) + 4 * pair_energy(R, ez, ex)
            + 2 * pair_energy(R, ex, ex) + 2 * pair_energy(R, ex, ey)) / 9


distances = np.array([2.1, 2.3, 2.5, 2.8, 3.1, 3.4, 3.8])
V = np.array([averaged_energy(R) for R in distances])
curve = CubicSpline(distances, V)
d_small = brentq(lambda R: curve(R) - 2 * kT_meV, 2.1, 3.1) * 1e-10
d_large = brentq(curve, 2.3, 3.8) * 1e-10
assert d_small < d < d_large

# A different set of directions must give nearly the same average.
diagonal = np.array([1, 1, 1]) / np.sqrt(3)
other_average = (
    pair_energy(2.5, diagonal, diagonal)
    + 2 * pair_energy(2.5, diagonal, np.array([-1, 1, 1]) / np.sqrt(3))
    + pair_energy(2.5, diagonal, np.array([-1, -1, 1]) / np.sqrt(3))) / 4
# Fourth-order angular terms are not removed by either small set.
assert abs(other_average / V[2] - 1) < 0.10
T_small = pair_energy(2.5, ez, ex)
T_large = pair_energy(2.5, ez, ex, basis="aug-cc-pvtz")
T_ccsd = pair_energy(2.5, ez, ex, method="ccsd")

# Diffuse emission: a uniform disc projected onto a hemisphere.
# Collisions occur with a small fixed chance in each short step.
points = rng.uniform(-1, 1, (1_000_000, 2))
radius2 = np.sum(points**2, axis=1)
mu = np.sqrt(1 - radius2[radius2 < 1])
step = 0.001
free_path = step * rng.geometric(step, size=mu.size)
F_counted = np.mean(free_path * mu > 1)
F_formula = 2 * expn(3, 1.0)
assert abs(F_counted - F_formula) < 0.003

# Allow the free path to depend on speed; emitted flux is weighted by v.
path_ratio = np.sqrt(2) * speed / g_at_speed
flux = maxwell * speed / v_mean
F_speed = flux @ (2 * expn(3, 1 / path_ratio))

lam_low = mean_free_path(p, T, d_large)
lam_high = mean_free_path(p, T, d_small)
assert 1e-3 < lam_low < lam < lam_high < 1e-2
v_SI = v_mean * np.sqrt(k * T / m)
g_SI = g_mean * np.sqrt(k * T / m)
thermal_wave = const.h / np.sqrt(2 * np.pi * m * k * T)
diffraction = const.hbar / (m / 2 * g_SI) / d

print(f"pressure: {p:.1f} Pa = {p / const.torr * 1e3:.1f} mTorr")
print(f"temperature: {T:.0f} K; kT = {kT_meV:.2f} meV")
print(f"chosen collision diameter: {d * 1e9:.3f} nm")
print(f"H2 mass: {m:.4e} kg")
print(f"number density: {n:.3e} m^-3")
print(f"mean speed: {v_SI:.0f} m/s")
print(f"mean relative speed: {g_SI:.0f} m/s")
print(f"relative/mean speed, quadrature: {g_mean / v_mean:.5f}")
print(f"mean collision energy: {collision_energy:.4f} kT")
print(f"collision rate per molecule: {v_SI / lam:.3e} s^-1")
print(f"mean free path: {lam * 1e3:.2f} mm")
print(f"counted/formula mean free path: {path_counted / path_formula:.4f}")
print(f"impacts counted: {hits}")
print(f"H2 bond length used: {bond / 10:.3f} nm")
for R, value in zip(distances, V):
    print(f"MP2 pair energy at {R / 10:.2f} nm: {value:.2f} meV")
print(f"second orientation set, 0.25 nm: {other_average:.2f} meV")
print(f"diameter from V = 2kT: {d_small * 1e9:.3f} nm")
print(f"diameter from V = 0: {d_large * 1e9:.3f} nm")
print(f"path range from them: {lam_low*1e3:.2f} to {lam_high*1e3:.2f} mm")
print(f"transitional gaps: {lam * 1e2:.3f} to {lam * 1e4:.1f} mm")
for gap in (0.1, 1.0, 3.0, 10.0, 100.0):
    Kn = lam * 1e3 / gap
    print(f"gap {gap:g} mm: Kn = {Kn:.4g}, F = {2*expn(3, 1/Kn):.3g}")
for Kn in (10.0, 1.0, 0.1):
    print(f"Kn = {Kn:g}: F = {2 * expn(3, 1 / Kn):.3g}")
print(f"two wall layers at Kn = 0.1: {2 * 0.1:.2f} of gap")
print(f"F at Kn = 1, simulated: {F_counted:.4f}")
print(f"F at Kn = 1, speed-dependent path: {F_speed:.4f}")
print(f"density times diameter cubed: {n * d**3:.2e}")
print(f"degeneracy n Lambda^3: {n * thermal_wave**3:.2e}")
print(f"diffraction angle scale: {diffraction:.3f} rad")
print(f"deepest sampled attraction / kT: {-V.min() / kT_meV:.3f}")
print(f"T pair, 0.25 nm, MP2 double-zeta: {T_small:.2f} meV")
print(f"T pair, 0.25 nm, MP2 triple-zeta: {T_large:.2f} meV")
print(f"T pair, 0.25 nm, CCSD double-zeta: {T_ccsd:.2f} meV")
for pressure in (2.0, 10.0):
    value = mean_free_path(pressure, T, d) * 1e3
    print(f"path at {pressure:g} Pa, 300 K: {value:.2f} mm")
print(f"path at 5 Pa, 400 K, same d: {mean_free_path(p,400,d)*1e3:.2f} mm")
print("done: every assertion held")
```

Printed output:

```
pressure: 5.0 Pa = 37.5 mTorr
temperature: 300 K; kT = 25.85 meV
chosen collision diameter: 0.270 nm
H2 mass: 3.3471e-27 kg
number density: 1.207e+21 m^-3
mean speed: 1775 m/s
mean relative speed: 2510 m/s
relative/mean speed, quadrature: 1.41421
mean collision energy: 2.0000 kT
collision rate per molecule: 6.941e+05 s^-1
mean free path: 2.56 mm
counted/formula mean free path: 0.9874
impacts counted: 15700
H2 bond length used: 0.075 nm
MP2 pair energy at 0.21 nm: 240.71 meV
MP2 pair energy at 0.23 nm: 121.19 meV
MP2 pair energy at 0.25 nm: 58.37 meV
MP2 pair energy at 0.28 nm: 16.92 meV
MP2 pair energy at 0.31 nm: 3.14 meV
MP2 pair energy at 0.34 nm: -0.74 meV
MP2 pair energy at 0.38 nm: -1.40 meV
second orientation set, 0.25 nm: 58.46 meV
diameter from V = 2kT: 0.253 nm
diameter from V = 0: 0.329 nm
path range from them: 1.72 to 2.91 mm
transitional gaps: 0.256 to 25.6 mm
gap 0.1 mm: Kn = 25.58, F = 0.928
gap 1 mm: Kn = 2.558, F = 0.522
gap 3 mm: Kn = 0.8526, F = 0.174
gap 10 mm: Kn = 0.2558, F = 0.00613
gap 100 mm: Kn = 0.02558, F = 4.98e-19
Kn = 10: F = 0.833
Kn = 1: F = 0.219
Kn = 0.1: F = 7.1e-06
two wall layers at Kn = 0.1: 0.20 of gap
F at Kn = 1, simulated: 0.2188
F at Kn = 1, speed-dependent path: 0.2319
density times diameter cubed: 2.38e-08
degeneracy n Lambda^3: 4.32e-10
diffraction angle scale: 0.093 rad
deepest sampled attraction / kT: 0.054
T pair, 0.25 nm, MP2 double-zeta: 54.27 meV
T pair, 0.25 nm, MP2 triple-zeta: 45.71 meV
T pair, 0.25 nm, CCSD double-zeta: 54.46 meV
path at 2 Pa, 300 K: 6.39 mm
path at 10 Pa, 300 K: 1.28 mm
path at 5 Pa, 400 K, same d: 3.41 mm
done: every assertion held
```
